**Thickness coefficient of a laterally clamped piezoelectric film**

The program examines $d_{33}^f=d_{33}-2d_{31}s_{13}/(s_{11}+s_{12})$, the ratio of thickness strain to field in a film with fixed lateral size and a free top. Here $d_{ij}$ are free-sample piezoelectric coefficients and $s_{ij}$ are compliances at constant field. It asserts that the formula agrees with a solution of the full tensor equations, with the ratio $e_{33}/c_{33}$ of stiffness-form coefficients, with the direct effect, and with a properly formulated constant-displacement calculation. A nonlinear Landau film under misfit strain gives 108.16 pm/V both directly and through the formula with tangent coefficients. Further assertions cover the finite substrate, the sinking of its surface, the clamped switching strain and the first nonlinear correction. For rough lead zirconate titanate values the output shows a fall from 300 to 150 pm/V, while constant-displacement compliances put into the same formula would give 218.3 pm/V. At 2 V the film thickens by 0.3 nm, and the silicon surface under a small electrode sinks by 0.128 nm.

## Program and output

```python
"""
Result under test: a film with polar axis 3 along its normal, clamped laterally
by a rigid substrate and free on top, has the thickness coefficient
    d33f = S3/E3 = d33 - 2*d31*s13/(s11+s12)     (s at constant field E).
S strain, T stress (tension positive), E field, D displacement, P polarization,
d piezoelectric coefficients, s compliances, Q electrostriction, eps permittivity.
SI units inside; units of printed values are given in the labels.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def film_formula(x33, x31, s13, s_sum):
    return x33 - 2 * x31 * s13 / s_sum


# ---- rough inputs, regime of poled lead zirconate titanate on silicon ----
d33, d31 = 300e-12, -120e-12
s11, s12, s13, s33, s44 = 12e-12, -4e-12, -5e-12, 15e-12, 40e-12
eps_free = 1300 * epsilon_0
t_film, volts = 1000e-9, 2.0
pol = 0.30                        # C/m^2
coercive, breakdown = 5e6, 1e8    # V/m
tetragonality = 0.02              # c/a - 1
t_sub, young_sub, nu_sub = 500e-6, 160e9, 0.22
radius = 50e-6                    # electrode radius

s = np.zeros((6, 6))
s[0, 0] = s[1, 1] = s11
s[0, 1] = s[1, 0] = s12
s[0, 2] = s[2, 0] = s[1, 2] = s[2, 1] = s13
s[2, 2] = s33
s[3, 3] = s[4, 4] = s44
s[5, 5] = 2 * (s11 - s12)
d_row = np.array([d31, d31, d33, 0, 0, 0])


def clamped(comp, free_strain, T3=0.0):
    """Stress and strain when S1=S2=S6=0 and T4=T5=0, T3 given."""
    lateral = [0, 1, 5]
    T = np.zeros(6)
    T[2] = T3
    rhs = -free_strain[lateral] - comp[lateral, 2] * T3
    T[lateral] = np.linalg.solve(comp[np.ix_(lateral, lateral)], rhs)
    return T, comp @ T + free_strain


# ---- linear theory: formula against full tensor solution ----
field = volts / t_film
s_sum = s11 + s12
d_film = film_formula(d33, d31, s13, s_sum)
T, S = clamped(s, d_row * field)
assert close(S[2] / field, d_film, 1e-10)
assert close(T[0], -d31 * field / s_sum, 1e-10)
assert close(T[1], T[0], 1e-10) and abs(T[5]) < 1e-9 * abs(T[0])

stiff = np.linalg.inv(s)
e_row = stiff @ d_row
assert close(e_row[2] / stiff[2, 2], d_film, 1e-10)

T_press, _ = clamped(s, np.zeros(6), T3=1e6)
assert close(d_row @ T_press / 1e6, d_film, 1e-10)    # direct effect

eps_film = (d_row @ T + eps_free * field) / field
assert close(eps_film, eps_free - 2 * d31**2 / s_sum, 1e-10)

# ---- constant-D compliances ----
s_D = s - np.outer(d_row, d_row) / eps_free
assert np.all(np.linalg.eigvalsh(s_D) > 0)            # stable material
s_sum_D = s_D[0, 0] + s_D[0, 1]
d_wrong = film_formula(d33, d31, s_D[0, 2], s_sum_D)
g_row = d_row / eps_free
_, S_per_D = clamped(s_D, g_row)
g_film = film_formula(g_row[2], g_row[0], s_D[0, 2], s_sum_D)
assert close(S_per_D[2], g_film, 1e-10)
assert close(eps_film * S_per_D[2], d_film, 1e-10)
assert abs(d_wrong / d_film - 1) > 0.1

# ---- nonlinear Landau film under misfit strain (round model parameters) ----
a2, a4 = -1e8, 1e9
Q11, Q12 = 0.08, -0.03
p11, p12 = 8e-12, -2.5e-12        # constant-polarization compliances
misfit = -0.002


def strains(P, T_lat):
    return ((p11 + p12) * T_lat + Q12 * P**2, 2 * p12 * T_lat + Q11 * P**2)


def lateral_stress(P):
    return (misfit - Q12 * P**2) / (p11 + p12)


def solve_P(E, stress_of_P):
    def balance(P):
        return a2 * P + a4 * P**3 - 4 * Q12 * stress_of_P(P) * P - E
    return brentq(balance, 0.2, 0.6, xtol=1e-15)


def film_S3(E):
    P = solve_P(E, lateral_stress)
    return strains(P, lateral_stress(P))[1]


def bulk(E, T_lat):
    return np.array(strains(solve_P(E, lambda P: T_lat), T_lat))


dE, dT = 1e4, 1e5
P0 = solve_P(0.0, lateral_stress)
T0 = lateral_stress(P0)
landau_film = (film_S3(dE) - film_S3(-dE)) / (2 * dE)
b31, b33 = (bulk(dE, T0) - bulk(-dE, T0)) / (2 * dE)
b_sum, b_two13 = (bulk(0, T0 + dT) - bulk(0, T0 - dT)) / (2 * dT)
landau_formula = film_formula(b33, b31, b_two13 / 2, b_sum)
landau_wrong = film_formula(b33, b31, p12, p11 + p12)
assert close(landau_film, landau_formula, 1e-5)
assert abs(landau_wrong / landau_film - 1) > 0.05
chi_film = (solve_P(dE, lateral_stress) - solve_P(-dE, lateral_stress)) / (2 * dE)
Q_film = film_formula(Q11, Q12, p12, p11 + p12)
assert close(landau_film, 2 * chi_film * P0 * Q_film, 1e-5)

E_test = 2e5
secant = (film_S3(E_test) - film_S3(0)) / E_test
dP_rel = (solve_P(E_test, lateral_stress) - P0) / P0
# 3 percent allows for the next order of the expansion in field
assert close(secant / landau_film - 1, -dP_rel, 0.03)

# ---- substrate of finite thickness: force and moment balance ----
M_film = 1 / s_sum
M_sub = young_sub / (1 - nu_sub)


def laminate(ts):
    """Mean film strain over free strain, strain gradient, thickness coefficient."""
    free = d31 * field
    zf = (ts + t_film) / 2
    k0 = M_sub * ts + M_film * t_film
    k1 = M_film * t_film * zf
    k2 = M_sub * ts**3 / 12 + M_film * (t_film * zf**2 + t_film**3 / 12)
    load = M_film * t_film * free
    mean, slope = np.linalg.solve([[k0, k1], [k1, k2]], [load, load * zf])
    strain = mean + slope * zf
    stress = M_film * (strain - free)
    return strain / free, slope, d33 + 2 * s13 * stress / field


yield_frac, slope, d_plate = laminate(t_sub)
_, _, d_thick = laminate(10 * t_sub)
stiff_ratio = t_film * M_film / (t_sub * M_sub)
# 3 percent allows for higher orders in film/substrate thickness
assert close(yield_frac, 4 * stiff_ratio, 0.03)
assert close(d_plate, d_film + 4 * stiff_ratio * (d33 - d_film), 1e-3)
assert close((d_plate - d_film) / (d_thick - d_film), 10, 0.03)
tension = T[0] * t_film
assert close(-slope, 6 * tension / (M_sub * t_sub**2), 0.03)
bow_radius = 0.5e-3
bow = -slope * bow_radius**2 / 2

# ---- sinking of a half-space under varying film tension chi*cos(k*x) ----
# z points into the solid; G = chi = 1; displacement fields solve Navier's equation
x, z, A, B, C, F = sp.symbols("x z A B C F")
nu = sp.Rational(11, 50)
for k in (sp.Integer(1), sp.Integer(3)):
    u = (A + B * z) * sp.exp(-k * z) * sp.sin(k * x)
    w = (C + F * z) * sp.exp(-k * z) * sp.cos(k * x)
    div = sp.diff(u, x) + sp.diff(w, z)
    nav_x = sp.diff(u, x, 2) + sp.diff(u, z, 2) + sp.diff(div, x) / (1 - 2 * nu)
    nav_z = sp.diff(w, x, 2) + sp.diff(w, z, 2) + sp.diff(div, z) / (1 - 2 * nu)
    s_zz = 2 * nu / (1 - 2 * nu) * div + 2 * sp.diff(w, z)
    s_xz = sp.diff(u, z) + sp.diff(w, x)
    x_sin, x_cos = sp.pi / (2 * k), sp.Integer(0)
    conditions = []
    for depth in (0, 1):
        grow = sp.exp(k * depth)
        conditions.append(sp.simplify(grow * nav_x.subs({x: x_sin, z: depth})))
        conditions.append(sp.simplify(grow * nav_z.subs({x: x_cos, z: depth})))
    conditions.append(s_zz.subs({x: x_cos, z: 0}))
    conditions.append(s_xz.subs({x: x_sin, z: 0}) - k)
    sol = sp.solve(conditions, [A, B, C, F], dict=True)[0]
    assert sp.simplify(sol[C] - (1 - 2 * nu) / 2) == 0

G_sub = young_sub / (2 * (1 + nu_sub))
sink = (1 - 2 * nu_sub) * tension / (2 * G_sub)
growth = d_film * volts
patch_scale = t_film * M_film / (radius * M_sub)

# ---- 90-degree switching: same clamp acting on the switching strain ----
switch = tetragonality * np.array([-0.5, -0.5, 1, 0, 0, 0])
_, S_switch = clamped(s, switch)
assert close(S_switch[2], tetragonality * (1 + s13 / s_sum), 1e-10)
switch_fraction = S[2] / S_switch[2]
delta_P = eps_film * field


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough)")
show("d33", d33 * 1e12, "pm/V")
show("d31", d31 * 1e12, "pm/V")
for name, val in (("s11", s11), ("s12", s12), ("s13", s13), ("s33", s33)):
    show(name + " at constant E", val * 1e12, "1/TPa")
show("free relative permittivity", eps_free / epsilon_0)
show("film thickness", t_film * 1e9, "nm")
show("voltage", volts, "V")
show("polarization", pol * 100, "uC/cm2")
show("substrate thickness", t_sub * 1e6, "um")
show("substrate Young modulus", young_sub / 1e9, "GPa")
show("substrate Poisson ratio", nu_sub)
show("electrode radius", radius * 1e6, "um")
show("tetragonality c/a-1", tetragonality * 100, "%")
show("coercive field", coercive / 1e8, "MV/cm")
show("breakdown field", breakdown / 1e8, "MV/cm")
print("RESULTS")
show("field", field / 1e8, "MV/cm")
show("clamping correction to d33", (d_film - d33) * 1e12, "pm/V")
show("d33f", d_film * 1e12, "pm/V")
show("d33f/d33", d_film / d33)
show("c33 at constant E", stiff[2, 2] / 1e9, "GPa")
show("e33", e_row[2], "C/m2")
show("lateral stress", T[0] / 1e6, "MPa")
show("thickness strain", S[2] * 100, "%")
show("thickness change", growth * 1e9, "nm")
show("clamped relative permittivity", eps_film / epsilon_0)
show("s11+s12 at constant D", s_sum_D * 1e12, "1/TPa")
show("s13 at constant D", s_D[0, 2] * 1e12, "1/TPa")
show("wrong d33f from constant-D s", d_wrong * 1e12, "pm/V")
print("LANDAU FILM (round model parameters)")
show("film polarization", P0 * 100, "uC/cm2")
show("static lateral stress", T0 / 1e6, "MPa")
show("d33f by nonlinear solution", landau_film * 1e12, "pm/V", ".5g")
show("d33f by formula, constant-E s", landau_formula * 1e12, "pm/V", ".5g")
show("wrong value, constant-P s", landau_wrong * 1e12, "pm/V", ".5g")
print("NEGLECTED EFFECTS")
show("lateral yielding, full-area electrode", yield_frac * 100, "%", ".3g")
show("thickness coefficient with yielding", d_plate * 1e12, "pm/V")
show("lateral yielding scale, small electrode", patch_scale * 100, "%", ".2g")
show("substrate sinking under electrode", sink * 1e9, "nm", ".3g")
show("sinking/thickness change", sink / growth, "", ".3g")
show("top-surface rise beside bare film", (growth - sink) * 1e9, "nm", ".3g")
show("bow radius, full-area electrode", bow_radius * 1e3, "mm")
show("wafer bow over that radius", bow * 1e9, "nm", ".3g")
show("field-induced polarization", delta_P * 100, "uC/cm2", ".3g")
show("nonlinear correction scale dP/P", delta_P / pol * 100, "%", ".2g")
show("clamped strain of full 90-degree switching", S_switch[2] * 100, "%", ".3g")
show("switched volume matching linear strain", switch_fraction * 100, "%", ".2g")
show("field/coercive field", field / coercive, "", ".2g")
show("field/breakdown field", field / breakdown, "", ".2g")
print("done: every assertion held")
```

It prints:

```
INPUTS (rough)
d33: 300 pm/V
d31: -120 pm/V
s11 at constant E: 12 1/TPa
s12 at constant E: -4 1/TPa
s13 at constant E: -5 1/TPa
s33 at constant E: 15 1/TPa
free relative permittivity: 1300
film thickness: 1000 nm
voltage: 2 V
polarization: 30 uC/cm2
substrate thickness: 500 um
substrate Young modulus: 160 GPa
substrate Poisson ratio: 0.22
electrode radius: 50 um
tetragonality c/a-1: 2 %
coercive field: 0.05 MV/cm
breakdown field: 1 MV/cm
RESULTS
field: 0.02 MV/cm
clamping correction to d33: -150 pm/V
d33f: 150 pm/V
d33f/d33: 0.5
c33 at constant E: 114.3 GPa
e33: 17.14 C/m2
lateral stress: 30 MPa
thickness strain: 0.03 %
thickness change: 0.3 nm
clamped relative permittivity: 893.4
s11+s12 at constant D: 5.498 1/TPa
s13 at constant D: -1.872 1/TPa
wrong d33f from constant-D s: 218.3 pm/V
LANDAU FILM (round model parameters)
film polarization: 29.46 uC/cm2
static lateral stress: 109.9 MPa
d33f by nonlinear solution: 108.16 pm/V
d33f by formula, constant-E s: 108.16 pm/V
wrong value, constant-P s: 178.95 pm/V
NEGLECTED EFFECTS
lateral yielding, full-area electrode: 0.487 %
thickness coefficient with yielding: 150.7 pm/V
lateral yielding scale, small electrode: 1.2 %
substrate sinking under electrode: 0.128 nm
sinking/thickness change: 0.427
top-surface rise beside bare film: 0.172 nm
bow radius, full-area electrode: 0.5 mm
wafer bow over that radius: 0.437 nm
field-induced polarization: 1.58 uC/cm2
nonlinear correction scale dP/P: 5.3 %
clamped strain of full 90-degree switching: 0.75 %
switched volume matching linear strain: 4 %
field/coercive field: 0.4
field/breakdown field: 0.02
done: every assertion held
```
